\section*{Solution: high-field anodic growth of SiO$_2$ on silicon}

\textbf{Task.} A silicon surface is anodised in steps, and the oxide of each step is stripped to expose a deeper plane of a dopant profile. Each step has a stage at constant current followed by a stage at constant voltage. Derive the anodising ratio of the first stage, the growth law and current decay of the second, and the silicon depth removed per step.

\subsection*{Premises and conventions}

\begin{enumerate}
\item The oxide is a planar film of thickness $x$ without space charge, so its field is uniform. $V>0$ is the voltage across the oxide alone, after subtraction of the drops in electrolyte, silicon and contacts. Hence $E=V/x$.
\item $J$ is the total anodic current density. A constant fraction $\eta$ of it, the current efficiency, forms oxide. The remaining fraction $1-\eta$ leaves the film unchanged.
\item The film-forming current obeys the high-field law $\eta J=J_{\mathrm i}\exp(\beta E)$, with constant $J_{\mathrm i}$ and $\beta$. Dividing by $\eta$ gives the law for the total current,
\begin{equation}
J=J_0\exp(\beta E),\qquad J_0=\frac{J_{\mathrm i}}{\eta}. \label{eq:field}
\end{equation}
\item The oxide does not dissolve during growth. Its density $\rho$ and molar mass $M$ are constant.
\end{enumerate}

The film-forming reaction is
\begin{equation}
\mathrm{Si}+2\,\mathrm{H_2O}\rightarrow \mathrm{SiO_2}+4\,\mathrm{H^+}+4\,e^- ,
\end{equation}
so $z=4$ electrons pass per formula unit of oxide. In a time $dt$ the charge per area that forms oxide is $\eta J\,dt$. It produces $\eta J\,dt/(zF)$ moles per area, where $F$ is the Faraday constant. One mole occupies the volume $M/\rho$. Therefore
\begin{equation}
\frac{dx}{dt}=aJ,\qquad a=\frac{\eta M}{zF\rho}. \label{eq:faraday}
\end{equation}

\subsection*{(a) Constant current: the anodising ratio}

Let $J=J_1>J_0$ be held constant. Taking the logarithm of \eqref{eq:field} gives
\begin{equation}
E_1=\frac{1}{\beta}\ln\frac{J_1}{J_0}. \label{eq:E1}
\end{equation}
The right-hand side contains neither time nor thickness, so the field stays fixed while the film grows. With $E_1=V/x$, the anodising ratio, meaning thickness per volt, is
\begin{equation}
\frac{x}{V}=\frac{1}{E_1}=\frac{\beta}{\ln(J_1/J_0)}. \label{eq:ratio}
\end{equation}
Since $V=E_1x$ with constant $E_1$, equation \eqref{eq:faraday} gives the voltage ramp
\begin{equation}
\frac{dV}{dt}=E_1\frac{dx}{dt}
=\frac{\eta M J_1}{zF\rho\,\beta}\ln\frac{J_1}{J_0}. \label{eq:ramp}
\end{equation}
The ramp is linear in time. For a surface that is bare at the start, the voltage reaches a chosen limit $V_1$ at thickness $x_1$ after the time $t_1$, where
\begin{equation}
x_1=\frac{V_1}{E_1},\qquad t_1=\frac{x_1}{aJ_1}. \label{eq:t1}
\end{equation}

The efficiency also enters the field. Substituting $J_0=J_{\mathrm i}/\eta$ into \eqref{eq:E1} gives
\begin{equation}
E_1=\frac{1}{\beta}\left[\ln\frac{J_1}{J_{\mathrm i}}-\ln\frac{1}{\eta}\right]. \label{eq:eta}
\end{equation}
At the same total current, $J_{\mathrm i}$ and $\beta$, an efficiency below one thus lowers the field by $\ln(1/\eta)/\beta$ and raises the anodising ratio.

\subsection*{(b) Constant voltage: the equation for the current}

When the voltage reaches $V_1$ it is held there, and the clock is reset to $t=0$. Neither $V$ nor $x$ jumps at the switch, so the current starts from $J_1$. Define
\begin{equation}
u=\frac{\beta V_1}{x}=\ln\frac{J}{J_0},\qquad u_1=\frac{\beta V_1}{x_1}=\ln\frac{J_1}{J_0}. \label{eq:u}
\end{equation}
The growth rate $aJ$ is positive, so $x$ rises, and $u$ and $J$ fall. With $J=J_0\exp(\beta V_1/x)$, the chain rule gives
\begin{equation}
\frac{d}{dt}\frac{1}{J}
=\left(\frac{d}{dx}\frac{1}{J}\right)\frac{dx}{dt}
=\frac{\beta V_1}{x^2J}\,aJ
=\frac{a\beta V_1}{x^2}. \label{eq:invJ}
\end{equation}
The current has cancelled on the right. At the start of the hold the reciprocal current rises at the rate $a\beta V_1/x_1^2$. Dividing $1/J_1$ by this rate defines the decay time
\begin{equation}
\tau=\frac{x_1^2}{a\beta V_1J_1}=\frac{x_1}{aJ_1u_1}=\frac{t_1}{u_1}. \label{eq:tau}
\end{equation}
The second form uses $\beta V_1=u_1x_1$, and the third uses \eqref{eq:t1}, hence a bare surface at the start of the ramp.

\subsection*{(c) The inverse-logarithmic growth law}

During the hold up to time $t$, the thickness lies between $x_1$ and its present value $x$. Replacing the thickness in \eqref{eq:invJ} by these two limits, integrating from $0$ to $t$ and multiplying by $J_1$ gives
\begin{equation}
1+\left(\frac{x_1}{x}\right)^2\frac{t}{\tau}
\;\le\;\frac{J_1}{J}\;\le\;1+\frac{t}{\tau}. \label{eq:bounds}
\end{equation}
Subtracting the two relations in \eqref{eq:u} gives
\begin{equation}
\frac1x=\frac1{x_1}-\frac{1}{\beta V_1}\ln\frac{J_1}{J}. \label{eq:xJ}
\end{equation}
If the upper limit in \eqref{eq:bounds} is used for $J_1/J$, the result is the inverse-logarithmic law, whose thickness is called $x_{\mathrm L}$:
\begin{equation}
\frac1{x_{\mathrm L}}=\frac1{x_1}-\frac{1}{\beta V_1}\ln\left(1+\frac{t}{\tau}\right),
\qquad 1+\frac t\tau<e^{u_1}. \label{eq:invlog}
\end{equation}
The condition keeps $x_{\mathrm L}$ positive. To find the error, put $c=(x_1/x)^2\le1$. Then $1+ct/\tau\ge c(1+t/\tau)$, and \eqref{eq:bounds} with \eqref{eq:xJ} yields
\begin{equation}
0\le\frac1x-\frac1{x_{\mathrm L}}\le\frac{1}{\beta V_1}\ln\frac1c
=\frac{2}{\beta V_1}\ln\frac{x}{x_1}. \label{eq:logerr}
\end{equation}
The law therefore gives a thickness that is not below the true one, and the two agree as long as $x$ stays close to $x_1$.

\subsection*{(d) The current decay}

A relation with the present thickness follows from the product $x^2/J$. Write $w=1/J$. From $u=-\ln(J_0w)$ one has $du=-dw/w$, and from $x=\beta V_1/u$
\begin{equation}
dx=-\frac{\beta V_1}{u^2}\,du=\frac{x}{u}\,\frac{dw}{w}.
\end{equation}
The product rule then gives
\begin{equation}
d(x^2w)=x^2\,dw+2xw\,dx=\left(1+\frac2u\right)x^2\,dw
=\left(1+\frac2u\right)a\beta V_1\,dt, \label{eq:product}
\end{equation}
where the last step is \eqref{eq:invJ}. Integration over the hold yields
\begin{equation}
\frac{x^2}{J}-\frac{x_1^2}{J_1}=a\beta V_1\int_0^t\left(1+\frac{2}{u(t')}\right)dt'. \label{eq:integrated}
\end{equation}
In the integral, $u(t')$ falls from $u_1$ to its present value $u$, so the integrand lies between $1+2/u_1$ and $1+2/u$. Dividing by $a\beta V_1t$ and using \eqref{eq:tau} gives
\begin{equation}
1+\frac{2}{u_1}+\frac{\tau}{t}\;\le\;
\frac{x^2}{a\beta V_1\,t\,J}\;\le\;
1+\frac{2}{u}+\frac{\tau}{t}. \label{eq:bracket}
\end{equation}
If $t\gg\tau$ and $u=\ln(J/J_0)\gg2$, both limits approach one. Inserting $a$ from \eqref{eq:faraday} then gives the result
\begin{equation}
J\simeq\frac{zF\rho\,x^2}{\eta M\beta V_1\,t}. \label{eq:result}
\end{equation}
Because the lower limit in \eqref{eq:bracket} exceeds one, \eqref{eq:result} overestimates the current. The current falls as $1/t$ apart from the factor $x^2$, which grows by the law of part (c).

The time needed to reach a given current follows without approximation from the premises. Put $q=\ln(J_1/J)$, so that $w=e^q/J_1$ and $x=x_1u_1/(u_1-q)$. Then $a\beta V_1\,dt=x^2\,dw$ becomes
\begin{equation}
t=\tau\int_0^{\ln(J_1/J)}e^{q}\left(\frac{u_1}{u_1-q}\right)^2dq. \label{eq:time}
\end{equation}
The charge passed during the hold follows from \eqref{eq:faraday}:
\begin{equation}
\int_0^tJ\,dt'=\frac{x-x_1}{a}. \label{eq:charge}
\end{equation}

\subsection*{(e) Silicon removed per profiling step}

Let the hold end when the current has dropped to a chosen value $J_2$, with $J_0<J_2<J_1$. By \eqref{eq:u} the final thickness is
\begin{equation}
x_2=\frac{\beta V_1}{\ln(J_2/J_0)}. \label{eq:x2}
\end{equation}
It does not depend on $J_1$. The film holds $\rho N_{\mathrm A}x_2/M$ silicon atoms per area, all taken from the substrate. If the substrate has $N_{\mathrm{Si}}$ atoms per volume, stripping the oxide lowers the surface by
\begin{equation}
s=\frac{\rho N_{\mathrm A}}{M N_{\mathrm{Si}}}\,x_2. \label{eq:si}
\end{equation}
Steps with equal $V_1$ and $J_2$ remove equal depths. Differentiating the logarithm of \eqref{eq:x2} shows how small errors of the two settings enter:
\begin{equation}
\frac{\delta s}{s}=\frac{\delta V_1}{V_1}-\frac{1}{u_2}\frac{\delta J_2}{J_2},
\qquad u_2=\ln\frac{J_2}{J_0}. \label{eq:sens}
\end{equation}
A relative error of the end current is divided by $u_2$, whereas one of the voltage enters in full.

\subsection*{(f) Numerical illustration}

\textbf{Data.} The step starts on a bare surface with $J_1=$ 50~A/m$^2$, has the voltage limit $V_1=$ 100~V and ends at $J_2=$ 2.5~A/m$^2$. The formula unit has the mass 60.08~amu, and $M$ is this mass times $N_{\mathrm A}$. The model oxide has the assumed parameters $\eta=$ 0.02, $\beta=$ 12~nm/V, $\rho=$ 2.2~g/cm$^3$ and $\ln(J_1/J_0)=$ 24, the last of which fixes $J_0$. The substrate has the assumed atomic density $N_{\mathrm{Si}}=$ 50~nm$^{-3}$.

\textbf{Constant current.} Equation \eqref{eq:E1} gives the field $E_1=$ 2.00~V/nm, and \eqref{eq:ratio} the anodising ratio 0.500~nm/V. By \eqref{eq:eta} the low efficiency lowers the field by 0.326~V/nm compared with $\eta=1$ at the same $J_1$, $J_{\mathrm i}$ and $\beta$. The film grows at 0.0708~nm/s, and the voltage rises at 0.142~V/s. The limit is reached after $t_1=$ 707~s at $x_1=$ 50.0~nm.

\textbf{Constant voltage.} The decay time \eqref{eq:tau} is $\tau=$ 29.4~s. At the end current $u_2=$ 21.0, and \eqref{eq:x2} gives $x_2=$ 57.1~nm. Numerical integration of \eqref{eq:time} gives a hold of $t=$ 677~s. For this time the inverse-logarithmic law \eqref{eq:invlog} gives $x_{\mathrm L}=$ 57.6~nm, which is above $x_2$, as \eqref{eq:logerr} requires.

\textbf{Check of the decay formula.} With $x=x_2$ and the same $t$, \eqref{eq:result} gives 2.84~A/m$^2$. This exceeds $J_2$ by the factor 1.135. The limits in \eqref{eq:bracket} are 1.127 and 1.139, and the factor lies between them.

\textbf{Charge and depth.} The ramp passes 3.53~C/cm$^2$, and by \eqref{eq:charge} the hold passes a further 0.504~C/cm$^2$. Equation \eqref{eq:si} gives the silicon depth removed in one step of the model:
\begin{equation}
s=25.2\ \mathrm{nm}.
\end{equation}